**Thermal transpiration: pressure ratio at zero free-molecular flow**

The program tests the law p_g/p_c = √(T_g/T_c) for two chambers joined by an opening in which molecules do not collide; p is pressure, T is temperature, and c and g denote the chamber and the heated gauge. It asserts that integrals over the Maxwell velocity distribution reproduce the one-sided flux, the momentum flux p/2 and the mean translational energy 2kT per crossing. It also asserts that the pressure found by setting the net flux to zero numerically agrees with the law. A molecular simulation of two boxes with temperature ratio 4 gives a pressure ratio of 1.990 and a density ratio of 0.507, each asserted to lie within 4% of the predicted 2 and 0.5. Ray tracing through a cone, with diffuse and with partly mirror-like walls, is asserted to give equal products of end area and transmission probability in both directions within 2.5%. For water vapour at 295 K read by a gauge at 373 K, a reading of 1.0×10⁻⁴ Torr corresponds to 8.89×10⁻⁵ Torr in the chamber, so the equal-pressure rule is 12.45% too high. The output also sizes neglected effects; the largest is wall scattering that differs between hot and cold molecules. If a tenth of the wall hits were mirror-like for molecules from the cold side only, the ratio would shift by about 14%.

## Numerical check

```python
"""Thermal transpiration: zero net free-molecular flow between two chambers.

Result under test: p_gauge / p_chamber = sqrt(T_gauge / T_chamber).
p: pressure, T: wall and gas temperature, n: number density, m: molecular mass,
J: molecules crossing unit area per unit time from one side,
W: probability that a molecule entering a tube leaves at its far end.
Collisions between molecules in the opening are neglected in the result.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k = const.k
torr = const.torr
rng = np.random.default_rng(12345)


def velocity_moment(power, temperature, mass, both_signs=False):
    """Integral of v**power times the one-component Maxwell distribution."""
    sigma = np.sqrt(k * temperature / mass)
    low = -12.0 if both_signs else 0.0
    value = quad(lambda s: s**power * np.exp(-s * s / 2) / np.sqrt(2 * np.pi),
                 low, 12.0, epsabs=1e-13, epsrel=1e-11)[0]
    return value * sigma**power


def flux_by_quadrature(pressure, temperature, mass):
    return pressure / (k * temperature) * velocity_moment(1, temperature, mass)


def flux_formula(pressure, temperature, mass):
    return pressure / np.sqrt(2 * np.pi * mass * k * temperature)


def simulate_two_boxes(t_cold, t_hot, molecules=20000, burn=500, flights=1200):
    """Unit cubes with diffuse walls, joined by a small square hole; k = m = 1.

    Returns hot/cold ratios of wall impulse (pressure) and residence (density).
    """
    sigma = np.sqrt(np.array([t_cold, t_hot]))
    box = np.zeros(molecules, dtype=int)  # all molecules start in the cold box
    pos = rng.random((molecules, 3))
    vel = rng.normal(size=(molecules, 3)) * sigma[0]
    rows = np.arange(molecules)
    impulse = np.zeros(2)
    residence = np.zeros(2)
    for step in range(burn + flights):
        times = np.where(vel > 0, 1 - pos, -pos) / vel
        axis = np.argmin(times, axis=1)
        dt = times[rows, axis]
        pos += vel * dt[:, None]
        upper = vel[rows, axis] > 0
        pos[rows, axis] = upper
        old_box = box.copy()
        in_hole = ((axis == 0) & (upper == (box == 0))
                   & (np.abs(pos[:, 1] - 0.5) < 0.1)
                   & (np.abs(pos[:, 2] - 0.5) < 0.1))
        wall = ~in_hole
        incoming = np.abs(vel[rows, axis])
        new_vel = rng.normal(size=(molecules, 3)) * sigma[box][:, None]
        outgoing = sigma[box] * np.sqrt(-2 * np.log(1 - rng.random(molecules)))
        new_vel[rows, axis] = np.where(upper, -outgoing, outgoing)
        vel = np.where(wall[:, None], new_vel, vel)
        pos[in_hole, 0] = 1 - pos[in_hole, 0]
        box[in_hole] = 1 - box[in_hole]
        if step >= burn:
            residence += np.bincount(old_box, weights=dt, minlength=2)
            impulse += np.bincount(old_box, weights=wall * (incoming + outgoing),
                                   minlength=2)
    return impulse[1] / impulse[0], residence[1] / residence[0]


def trace_tube(r_in, r_out, length, specular=0.0, count=200000):
    """Follow molecules through a straight or conical tube.

    Returns W and the mean path length of the transmitted molecules.
    """
    slope = (r_out - r_in) / length
    x = r_in * np.sqrt(rng.random(count))
    pos = np.array([x, np.zeros(count), np.zeros(count)])
    cosine = np.sqrt(1 - rng.random(count))
    sine = np.sqrt(1 - cosine**2)
    angle = 2 * np.pi * rng.random(count)
    way = np.array([sine * np.cos(angle), sine * np.sin(angle), cosine])
    path = np.zeros(count)
    passed, path_sum = 0, 0.0
    while path.size:
        radius = r_in + slope * pos[2]
        a = way[0]**2 + way[1]**2 - (slope * way[2])**2
        b = pos[0] * way[0] + pos[1] * way[1] - slope * way[2] * radius
        c = pos[0]**2 + pos[1]**2 - radius**2
        with np.errstate(divide="ignore", invalid="ignore"):
            to_wall = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
            to_end = np.where(way[2] > 0, length - pos[2], -pos[2]) / way[2]
        to_wall = np.where(to_wall >= 0, to_wall, np.inf)
        leaves = to_end <= to_wall
        path = path + np.minimum(to_wall, to_end)
        through = leaves & (way[2] > 0)
        passed += int(through.sum())
        path_sum += path[through].sum()
        stay = ~leaves
        path, way = path[stay], way[:, stay]
        pos = pos[:, stay] + way * to_wall[stay]
        if not path.size:
            break
        radius = r_in + slope * pos[2]
        pos[:2] *= radius / np.hypot(pos[0], pos[1])
        ex, ey = pos[0] / radius, pos[1] / radius
        norm = np.sqrt(1 + slope**2)
        normal = np.array([-ex, -ey, np.full(path.size, slope)]) / norm
        tangent = np.array([-ey, ex, np.zeros(path.size)])
        other = np.cross(normal, tangent, axis=0)
        cosine = np.sqrt(1 - rng.random(path.size))
        sine = np.sqrt(1 - cosine**2)
        angle = 2 * np.pi * rng.random(path.size)
        diffuse = (cosine * normal + sine * np.cos(angle) * tangent
                   + sine * np.sin(angle) * other)
        mirror = way - 2 * np.sum(way * normal, axis=0) * normal
        way = np.where(rng.random(path.size) < specular, mirror, diffuse)
    return passed / count, path_sum / passed


def tube_transmission(length_over_radius, cells=500):
    """W of a straight diffuse tube from the wall-exchange integral equation."""
    def ring_to_end(s):
        return (s * s / 2 + 1) / np.sqrt(s * s + 4) - s / 2
    h = length_over_radius / cells
    s = (np.arange(cells) + 0.5) * h
    gap = np.abs(s[:, None] - s[None, :])
    exchange = ring_to_end(np.abs(gap - h / 2)) - ring_to_end(gap + h / 2)
    np.fill_diagonal(exchange, 2 * (ring_to_end(0.0) - ring_to_end(h / 2)))
    exit_chance = np.linalg.solve(np.eye(cells) - exchange,
                                  ring_to_end(length_over_radius - s))
    entry_to_wall = 2 * ring_to_end(s) * h
    return 1 - entry_to_wall.sum() + np.sum(entry_to_wall * exit_chance)


# Inputs of the example: rough typical values for a heated absolute gauge.
mass = 18.015 * const.atomic_mass
T_chamber, T_gauge = 295.0, 373.0
p_gauge = 1.0e-4 * torr
tube_diameter, tube_length = 0.010, 0.050
site_density = 1.0e19
molecule_diameter = 0.46e-9
gauge_wall_area = 50e-4
outgassing = 1.0e-9 * torr * 1e-3 / 1e-4  # Pa m^3 s^-1 per m^2
zero_error = 1.0e-6 * torr
temperature_error = 5.0

# Flux, momentum and energy from the velocity distribution.
for temp in (T_chamber, T_gauge):
    assert np.isclose(flux_by_quadrature(p_gauge, temp, mass),
                      flux_formula(p_gauge, temp, mass), rtol=1e-8)
    half_momentum = p_gauge / (k * temp) * mass * velocity_moment(2, temp, mass)
    assert np.isclose(half_momentum, p_gauge / 2, rtol=1e-8)
    normal_energy = (0.5 * mass * velocity_moment(3, temp, mass)
                     / velocity_moment(1, temp, mass))
    side_energy = mass * velocity_moment(2, temp, mass, True)
    energy_factor = (normal_energy + side_energy) / (k * temp)
    assert np.isclose(energy_factor, 2.0, rtol=1e-8)

# Zero-flow pressure by root finding, against the square-root law.
p_chamber = p_gauge * np.sqrt(T_chamber / T_gauge)
p_root = brentq(lambda p: (flux_by_quadrature(p, T_chamber, mass)
                           - flux_by_quadrature(p_gauge, T_gauge, mass))
                / flux_formula(p_gauge, T_gauge, mass),
                0.1 * p_gauge, 10 * p_gauge, xtol=1e-14)
assert np.isclose(p_root, p_chamber, rtol=1e-7)
flux_cold_equal_p = flux_by_quadrature(p_gauge, T_chamber, mass)
flux_hot_equal_p = flux_by_quadrature(p_gauge, T_gauge, mass)
assert flux_cold_equal_p > flux_hot_equal_p

# Molecular simulation; 4% allows for the finite hole and sampling noise.
sim_cold, sim_hot = 1.0, 4.0
sim_pressure, sim_density = simulate_two_boxes(sim_cold, sim_hot)
assert abs(sim_pressure / np.sqrt(sim_hot / sim_cold) - 1) < 0.04
assert abs(sim_density / np.sqrt(sim_cold / sim_hot) - 1) < 0.04

# Reciprocity of a cone with end areas 1:4; 2.5% covers sampling noise.
cone = []
for mirror_share in (0.0, 0.3):
    w_narrow = trace_tube(0.5, 1.0, 2.0, mirror_share)[0]
    w_wide = trace_tube(1.0, 0.5, 2.0, mirror_share)[0]
    assert abs(0.5**2 * w_narrow / (1.0**2 * w_wide) - 1) < 0.025
    cone.append((mirror_share, w_narrow, w_wide))

# Straight tube of the example by two methods.
radius = tube_diameter / 2
W = tube_transmission(tube_length / radius)
W_traced, path_ratio = trace_tube(1.0, 1.0, tube_length / radius)
W_mirror = trace_tube(1.0, 1.0, tube_length / radius, 0.1)[0]
assert abs(W_traced / W - 1) < 0.025

# Worked example and sizes of neglected effects.
n_chamber = p_chamber / (k * T_chamber)
n_gauge = p_gauge / (k * T_gauge)
arrival = flux_formula(p_chamber, T_chamber, mass)
excess = p_gauge / p_chamber - 1
heat_flux = energy_factor * k * (T_gauge - T_chamber) * arrival
free_path = 1 / (np.sqrt(2) * np.pi * molecule_diameter**2 * n_chamber)
mean_path = path_ratio * radius
area = np.pi * radius**2
mean_speed = np.sqrt(8 * k * T_gauge / (np.pi * mass))
conductance = W * area * mean_speed / 4
outgas_rise = outgassing * gauge_wall_area / conductance
gauge_hits = gauge_wall_area / (area * W)
assert free_path > 10 * tube_diameter

print(f"Chamber temperature: {T_chamber:.0f} K")
print(f"Gauge temperature: {T_gauge:.0f} K")
print(f"Water molecular mass: {mass / const.atomic_mass:.3f} u")
print(f"Gauge pressure: {p_gauge / torr:.3e} Torr")
print(f"Pressure ratio gauge/chamber: {p_gauge / p_chamber:.4f}")
print(f"Chamber pressure, square-root law: {p_chamber / torr:.4e} Torr")
print(f"Chamber pressure, root of net flux: {p_root / torr:.4e} Torr")
print(f"Chamber pressure, converted: {p_chamber:.4e} Pa")
print(f"Error of equal-pressure rule: {100 * excess:.2f} %")
print(f"Chamber density: {n_chamber * 1e-6:.4e} cm^-3")
print(f"Gauge density: {n_gauge * 1e-6:.4e} cm^-3")
print(f"Density ratio gauge/chamber: {n_gauge / n_chamber:.4f}")
print(f"Equal p, flux from chamber side: {flux_cold_equal_p * 1e-4:.4e} cm^-2 s^-1")
print(f"Equal p, flux from gauge side: {flux_hot_equal_p * 1e-4:.4e} cm^-2 s^-1")
print(f"True arrival rate at zero flow: {arrival * 1e-4:.4e} cm^-2 s^-1")
print(f"Assumed surface site density: {site_density * 1e-4:.1e} cm^-2")
print(f"Time for one arrival per site: {1e3 * site_density / arrival:.2f} ms")
print(f"Same time by equal-pressure rule: "
      f"{1e3 * site_density / flux_cold_equal_p:.2f} ms")
print(f"Mean translational energy per crossing: {energy_factor:.4f} kT")
print(f"Aperture translational heat flux at zero flow: {heat_flux * 1e3 * 1e-4:.3e} mW/cm^2")
print(f"Simulation temperature ratio hot/cold: {sim_hot / sim_cold:.1f}")
print(f"Simulated pressure ratio hot/cold: {sim_pressure:.3f}")
print(f"Simulated density ratio hot/cold: {sim_density:.3f}")
for share, w_n, w_w in cone:
    print(f"Cone, specular share {share:.1f}: W narrow-to-wide {w_n:.4f}, "
          f"wide-to-narrow {w_w:.4f}, ratio {w_n / w_w:.3f}")
print(f"Tube diameter: {tube_diameter * 1e3:.0f} mm")
print(f"Tube length: {tube_length * 1e3:.0f} mm")
print(f"Tube transmission W, integral equation: {W:.4f}")
print(f"Tube transmission W, ray tracing: {W_traced:.4f}")
print(f"Assumed molecular collision diameter: {molecule_diameter * 1e9:.2f} nm")
print(f"Mean free path in chamber: {free_path * 1e3:.0f} mm")
print(f"Mean free path / tube diameter: {free_path / tube_diameter:.1f}")
print(f"Mean path of transmitted molecules: {mean_path * 1e3:.0f} mm")
print(f"Collision effect, order estimate: "
      f"{100 * excess * tube_diameter / free_path:.2f} % of pressure")
print(f"Collision effect, cautious estimate: "
      f"{100 * excess * mean_path / free_path:.2f} % of pressure")
print(f"Tube conductance at gauge temperature: {conductance * 1e3:.3f} L/s")
print(f"Assumed gauge wall area: {gauge_wall_area * 1e4:.0f} cm^2")
print(f"Assumed outgassing: {outgassing / torr * 0.1:.1e} Torr L s^-1 cm^-2")
print(f"Outgassing pressure rise: {outgas_rise / torr:.2e} Torr")
print(f"Outgassing effect: {100 * outgas_rise / p_gauge:.3f} % of reading")
print(f"Assumed gauge zero error: {zero_error / torr:.1e} Torr")
print(f"Zero-error effect: {100 * zero_error / p_gauge:.1f} % of reading")
print(f"Assumed chamber temperature error: {temperature_error:.0f} K")
print(f"Its effect on chamber pressure: "
      f"{100 * (np.sqrt(1 + temperature_error / T_chamber) - 1):.2f} %")
print(f"Mean wall hits in gauge before escape: {gauge_hits:.0f}")
print(f"Tube W with 0.1 specular share: {W_mirror:.4f}")
print(f"Ratio shift if only cold molecules have that share: "
      f"{100 * (W_mirror / W_traced - 1):.1f} %")
print("PASS")
```

Running it gives:

```
Chamber temperature: 295 K
Gauge temperature: 373 K
Water molecular mass: 18.015 u
Gauge pressure: 1.000e-04 Torr
Pressure ratio gauge/chamber: 1.1245
Chamber pressure, square-root law: 8.8932e-05 Torr
Chamber pressure, root of net flux: 8.8932e-05 Torr
Chamber pressure, converted: 1.1857e-02 Pa
Error of equal-pressure rule: 12.45 %
Chamber density: 2.9111e+12 cm^-3
Gauge density: 2.5889e+12 cm^-3
Density ratio gauge/chamber: 0.8893
Equal p, flux from chamber side: 4.8186e+16 cm^-2 s^-1
Equal p, flux from gauge side: 4.2852e+16 cm^-2 s^-1
True arrival rate at zero flow: 4.2852e+16 cm^-2 s^-1
Assumed surface site density: 1.0e+15 cm^-2
Time for one arrival per site: 23.34 ms
Same time by equal-pressure rule: 20.75 ms
Mean translational energy per crossing: 2.0000 kT
Aperture translational heat flux at zero flow: 9.230e-02 mW/cm^2
Simulation temperature ratio hot/cold: 4.0
Simulated pressure ratio hot/cold: 1.990
Simulated density ratio hot/cold: 0.507
Cone, specular share 0.0: W narrow-to-wide 0.7183, wide-to-narrow 0.1798, ratio 3.995
Cone, specular share 0.3: W narrow-to-wide 0.8246, wide-to-narrow 0.2044, ratio 4.034
Tube diameter: 10 mm
Tube length: 50 mm
Tube transmission W, integral equation: 0.1910
Tube transmission W, ray tracing: 0.1910
Assumed molecular collision diameter: 0.46 nm
Mean free path in chamber: 365 mm
Mean free path / tube diameter: 36.5
Mean path of transmitted molecules: 211 mm
Collision effect, order estimate: 0.34 % of pressure
Collision effect, cautious estimate: 7.17 % of pressure
Tube conductance at gauge temperature: 2.483 L/s
Assumed gauge wall area: 50 cm^2
Assumed outgassing: 1.0e-09 Torr L s^-1 cm^-2
Outgassing pressure rise: 2.01e-08 Torr
Outgassing effect: 0.020 % of reading
Assumed gauge zero error: 1.0e-06 Torr
Zero-error effect: 1.0 % of reading
Assumed chamber temperature error: 5 K
Its effect on chamber pressure: 0.84 %
Mean wall hits in gauge before escape: 333
Tube W with 0.1 specular share: 0.2175
Ratio shift if only cold molecules have that share: 13.9 %
PASS
```
